# Polarizability of two-dimensional hydrogen from the first-order wavefunction: a program that tests the result

```python
"""
Result under test: the ground state of two-dimensional hydrogen (an ideal
2D exciton) in an in-plane field F has the energy shift -alpha F^2/2 with
    alpha = (21/128) e^2 a^2 / Eh = (21/128) 4 pi eps a^3,
and the first-order wavefunction
    psi1 = -(e F a/Eh) [3 r/(16 a) + r^2/(4 a^2)] cos(phi) psi0.
Symbols: mu reduced mass, eps = kappa eps0 permittivity of the surroundings,
a = 4 pi eps hbar^2/(mu e^2) length unit, Eh = e^2/(4 pi eps a) energy unit,
r0 screening length of the layer, rho = r0/(kappa a) its scaled value.
Numerical work uses excitonic units: a = Eh = e = 1.
"""
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as const
from scipy.special import eval_genlaguerre, gammaln, struve, y0

# ---------- symbolic check with all SI constants kept ----------
x, y = sp.symbols("x y", real=True)
r, hbar, mass, charge, eps, field = sp.symbols(
    "r hbar mu e epsilon F", positive=True)
length = 4*sp.pi*eps*hbar**2/(mass*charge**2)
hartree = charge**2/(4*sp.pi*eps*length)
radius = sp.sqrt(x**2 + y**2)
ground = sp.sqrt(8/sp.pi)/length*sp.exp(-2*radius/length)
factor = -(charge*field*length/hartree)*(
    sp.Rational(3, 16)/length + radius/(4*length**2))*x
first = factor*ground


def shifted_hamiltonian(function):
    """(H0 - E0) acting on a function of x and y, with E0 = -2 Eh."""
    laplacian = sp.diff(function, x, 2) + sp.diff(function, y, 2)
    return (-hbar**2/(2*mass)*laplacian
            - charge**2/(4*sp.pi*eps*radius)*function + 2*hartree*function)


assert sp.simplify(shifted_hamiltonian(ground)/ground) == 0
assert sp.simplify((shifted_hamiltonian(first)
                    + charge*field*x*ground)/ground) == 0
density = 8/(sp.pi*length**2)*sp.exp(-4*r/length)
assert sp.simplify(sp.integrate(2*sp.pi*r*density, (r, 0, sp.oo)) - 1) == 0
radial_factor = -(charge*field*length/hartree)*(
    sp.Rational(3, 16)*r/length + r**2/(4*length**2))
# induced dipole -e<x>; the angular integral of cos^2 is pi
dipole = -2*charge*sp.integrate(
    sp.expand(sp.pi*r**2*radial_factor)*density, (r, 0, sp.oo))
alpha_symbolic = sp.simplify(dipole/field)
alpha_constants = (sp.Rational(21, 128)*(4*sp.pi*eps)**4*hbar**6
                   / (mass**3*charge**6))
assert sp.simplify(alpha_symbolic/alpha_constants - 1) == 0
alpha_scaled = sp.simplify(alpha_symbolic*hartree/(charge*length)**2)
assert alpha_scaled == sp.Rational(21, 128)
ALPHA = float(alpha_scaled)


# ---------- numerical solution in a Laguerre basis ----------
def coulomb(distance):
    return -1/distance


def keldysh(rho):
    def potential(distance):
        z = distance/rho
        return -np.pi/(2*rho)*(struve(0, z) - y0(z))
    return potential


def build(potential, decay, count=24, m_max=3):
    """Matrices of H0 and x in the cosine channels m = 0..m_max."""
    nodes, weights = np.polynomial.legendre.leggauss(500)
    s = (nodes + 1)/2
    r_max = (4*count + 80)/(2*decay)
    dist = r_max*s**2
    measure = dist*r_max*s*weights          # r dr
    t = 2*decay*dist
    v = potential(dist)
    size = count*(m_max + 1)
    h0, x_matrix, tables = np.zeros((size, size)), np.zeros((size, size)), []
    for m in range(m_max + 1):
        u, du = [], []
        for n in range(count):
            norm = 2*decay*np.exp(0.5*(gammaln(n + 1) - gammaln(n + 2*m + 2)))
            lag = eval_genlaguerre(n, 2*m + 1, t)
            dlag = -eval_genlaguerre(n - 1, 2*m + 2, t) if n else 0*t
            envelope = norm*t**m*np.exp(-t/2)
            u.append(envelope*lag)
            du.append(2*decay*envelope*(m*lag/t + dlag - lag/2))
        u, du = np.array(u), np.array(du)
        assert np.allclose((u*measure) @ u.T, np.eye(count), atol=1e-8)
        block = slice(m*count, (m + 1)*count)
        h0[block, block] = (0.5*(du*measure) @ du.T
                            + (u*measure*(v + m*m/(2*dist**2))) @ u.T)
        tables.append(u)
        if m:
            angular = np.sqrt(0.5) if m == 1 else 0.5
            before = slice((m - 1)*count, m*count)
            link = angular*(tables[m - 1]*measure*dist) @ u.T
            x_matrix[before, block] = link
            x_matrix[block, before] = link.T
    return h0, x_matrix, dist, tables


def perturb(potential, decay, count=24):
    """Second- and fourth-order energies from the reduced resolvent."""
    h0, xm, dist, tables = build(potential, decay, count)
    energy, states = np.linalg.eigh(h0)
    zero = states[:, 0]
    if zero[:count] @ tables[0][:, 0] < 0:
        zero = -zero
    rest, gaps = states[:, 1:], energy[0] - energy[1:]

    def resolvent(vector):
        return rest @ ((rest.T @ vector)/gaps)

    one = resolvent(xm @ zero)
    two = resolvent(xm @ one)
    e2 = zero @ xm @ one
    e4 = one @ xm @ two - e2*(one @ one)
    strengths = -2*(rest.T @ (xm @ zero))**2/gaps
    return dict(h0=h0, x=xm, r=dist, tables=tables, e0=energy[0], e2=e2,
                e4=e4, alpha=-2*e2, one=one, levels=energy[1:],
                strengths=strengths,
                s2=np.linalg.eigvalsh(h0[:count, :count])[1],
                p2=np.linalg.eigvalsh(h0[count:2*count, count:2*count])[0])


ideal = perturb(coulomb, 1.5)
assert abs(ideal["e0"] + 2) < 1e-8
assert abs(ideal["p2"] + 2/9) < 1e-6
assert abs(ideal["alpha"] - ALPHA) < 1e-7
profile = ideal["one"][24:48] @ ideal["tables"][1]
rr = ideal["r"]
formula = -np.sqrt(8)*(3*rr + 4*rr**2)/16*np.exp(-2*rr)
profile_error = np.max(np.abs(profile - formula))
assert profile_error < 1e-5
near_2p = np.abs(ideal["levels"] + 2/9) < 1e-5
share_2p = ideal["strengths"][near_2p].sum()/ideal["alpha"]
assert abs(share_2p - 729/1792) < 1e-4

# finite field: direct diagonalization, no perturbation theory
test_field = 0.03
energies, vectors = np.linalg.eigh(ideal["h0"] + test_field*ideal["x"])
shift = energies[0] - ideal["e0"]
assert abs(shift/(-0.5*ALPHA*test_field**2) - 1) < 1e-3
remainder = shift - ideal["e2"]*test_field**2
assert abs(remainder/(ideal["e4"]*test_field**4) - 1) < 0.02
mean_x = vectors[:, 0] @ ideal["x"] @ vectors[:, 0]
assert abs(-mean_x/(ALPHA*test_field) - 1) < 2e-3

# ---------- screened potential: Fourier definition and Coulomb limit ----------
rho_test, r_test = 0.8, 1.3
fourier = -mp.quadosc(lambda q: mp.besselj(0, q*r_test)/(1 + rho_test*q),
                      [0, mp.inf], zeros=lambda n: mp.pi*(n - 0.25)/r_test)
assert abs(float(fourier) - keldysh(rho_test)(r_test)) < 1e-6
scan = [(rho, perturb(keldysh(rho), decay)["alpha"]/ALPHA)
        for rho, decay in ((0.001, 2.0), (0.01, 2.0), (0.1, 1.6))]
assert 1 < scan[0][1] < 1.06 and scan[0][1] < scan[1][1] < scan[2][1]

# ---------- worked example: rough values for WSe2 in hBN ----------
mass_ratio, kappa, r0, field_si = 0.20, 4.5, 4.5e-9, 1.0e7
temperature = 300.0
e = const.e


def exciton_units(kappa_value):
    permittivity = 4*np.pi*const.epsilon_0*kappa_value
    a = permittivity*const.hbar**2/(mass_ratio*const.m_e*e**2)
    return a, e**2/(permittivity*a)


a_si, eh_si = exciton_units(kappa)
alpha_unit = e**2*a_si**2/eh_si
assert abs(alpha_unit/(4*np.pi*const.epsilon_0*kappa*a_si**3) - 1) < 1e-12
to_mev = 1e3*eh_si/e
alpha_si = ALPHA*alpha_unit
to_device = 1e16/e*1e3                      # C m^2/V -> meV/(MV/cm)^2
scaled_field = e*field_si*a_si/eh_si
rho = r0/(kappa*a_si)
real = perturb(keldysh(rho), 1.2)
check = perturb(keldysh(rho), 0.9, 30)
assert abs(real["alpha"]/check["alpha"] - 1) < 1e-3
assert abs(real["e4"]/check["e4"] - 1) < 1e-2


def screened_alpha_si(kappa_value):
    a, eh = exciton_units(kappa_value)
    solved = perturb(keldysh(r0/(kappa_value*a)), 1.2)
    return solved["alpha"]*e**2*a**2/eh


alpha_low, alpha_high = screened_alpha_si(4.0), screened_alpha_si(5.0)

# tunnelling along the field: barrier action 2*integral of |momentum|
binding = -real["e0"]
path = np.linspace(1e-4, 1.05*binding/scaled_field, 200001)


def action(potential_values):
    barrier = potential_values - scaled_field*path + binding
    return 2*np.trapezoid(np.sqrt(2*np.clip(barrier, 0, None)), path) \
        if hasattr(np, "trapezoid") else \
        2*np.trapz(np.sqrt(2*np.clip(barrier, 0, None)), path)


action_triangle = action(0*path)
assert abs(action_triangle/(4*np.sqrt(2)*binding**1.5/(3*scaled_field))
           - 1) < 1e-4
action_full = action(keldysh(rho)(path))
width_mev = binding*to_mev*np.exp(-action_full)

thermal = const.k*temperature/e*1e3
gap_2p = (real["p2"] - real["e0"])*to_mev
gap_2s = (real["s2"] - real["e0"])*to_mev
excited = 2*np.exp(-gap_2p/thermal) + np.exp(-gap_2s/thermal)

print("IDEAL 2D HYDROGEN, excitonic units")
print(f"alpha, closed form: {alpha_scaled} = {ALPHA:.7f}")
print(f"alpha, Laguerre basis: {ideal['alpha']:.7f}")
print(f"ground energy, basis: {ideal['e0']:.6f} Eh")
print(f"lowest |m|=1 energy, basis: {ideal['p2']:.6f} Eh")
print(f"largest error of psi1 radial profile: {profile_error:.1e}")
print(f"share of alpha from 2p level: {share_2p:.4f}")
print(f"coefficient of F^4 in energy: {ideal['e4']:.6f}")
print(f"finite-field test, field: {test_field}")
print(f"finite-field energy shift: {shift:.6e} Eh")
print(f"-alpha F^2/2 at that field: {-0.5*ALPHA*test_field**2:.6e} Eh")
print(f"finite-field -<x>/F: {-mean_x/test_field:.6f}")
print("EXAMPLE INPUTS, rough values for WSe2 in hBN")
print(f"reduced mass: {mass_ratio:.2f} m0")
print(f"kappa: {kappa:.1f}")
print(f"screening length r0: {r0*1e9:.1f} nm")
print(f"field: {field_si/1e8:.2f} MV/cm")
print("EXAMPLE, IDEAL COULOMB MODEL")
print(f"length unit a: {a_si*1e9:.3f} nm")
print(f"energy unit Eh: {to_mev:.1f} meV")
print(f"binding energy 2 Eh: {2*to_mev:.1f} meV")
print(f"field unit Eh/(e a): {eh_si/(e*a_si)/1e8:.3f} MV/cm")
print(f"scaled field: {scaled_field:.4f}")
print(f"alpha: {alpha_si:.3e} C m^2/V")
print(f"alpha: {alpha_si*to_device:.2f} meV/(MV/cm)^2")
print(f"Stark shift: {-0.5*ALPHA*scaled_field**2*to_mev:.4f} meV")
print("EXAMPLE, SCREENED (RYTOVA-KELDYSH) MODEL")
print(f"rho = r0/(kappa a): {rho:.3f}")
print(f"binding energy: {binding*to_mev:.1f} meV")
print(f"alpha: {real['alpha']*alpha_unit:.3e} C m^2/V")
print(f"alpha: {real['alpha']*alpha_unit*to_device:.1f} meV/(MV/cm)^2")
print(f"alpha screened / alpha ideal: {real['alpha']/ALPHA:.2f}")
print(f"Stark shift, F^2 term: {real['e2']*scaled_field**2*to_mev:.3f} meV")
print(f"Stark shift, F^4 term: {real['e4']*scaled_field**4*to_mev:.4f} meV")
print("alpha screened / alpha ideal for smaller rho:")
for value, ratio in scan:
    print(f"  rho = {value:.3f}: {ratio:.3f}")
print("NEGLECTED EFFECTS, screened exciton")
print(f"alpha at kappa 4.0: {alpha_low*to_device:.1f} meV/(MV/cm)^2")
print(f"alpha at kappa 5.0: {alpha_high*to_device:.1f} meV/(MV/cm)^2")
print(f"barrier action, triangle: {action_triangle:.1f}")
print(f"barrier action, with attraction: {action_full:.1f}")
print(f"binding*exp(-action), far above the true width: {width_mev:.0e} meV")
print(f"thermal energy at {temperature:.0f} K: {thermal:.1f} meV")
print(f"1s-2p gap: {gap_2p:.1f} meV")
print(f"1s-2s gap: {gap_2s:.1f} meV")
print(f"n=2 population relative to 1s: {excited:.3f}")
print("verified")
```

It prints:

```
IDEAL 2D HYDROGEN, excitonic units
alpha, closed form: 21/128 = 0.1640625
alpha, Laguerre basis: 0.1640625
ground energy, basis: -2.000000 Eh
lowest |m|=1 energy, basis: -0.222222 Eh
largest error of psi1 radial profile: 6.2e-15
share of alpha from 2p level: 0.4068
coefficient of F^4 in energy: -0.021884
finite-field test, field: 0.03
finite-field energy shift: -7.384587e-05 Eh
-alpha F^2/2 at that field: -7.382813e-05 Eh
finite-field -<x>/F: 0.164141
EXAMPLE INPUTS, rough values for WSe2 in hBN
reduced mass: 0.20 m0
kappa: 4.5
screening length r0: 4.5 nm
field: 0.10 MV/cm
EXAMPLE, IDEAL COULOMB MODEL
length unit a: 1.191 nm
energy unit Eh: 268.8 meV
binding energy 2 Eh: 537.5 meV
field unit Eh/(e a): 2.257 MV/cm
scaled field: 0.0443
alpha: 1.387e-37 C m^2/V
alpha: 8.65 meV/(MV/cm)^2
Stark shift: -0.0433 meV
EXAMPLE, SCREENED (RYTOVA-KELDYSH) MODEL
rho = r0/(kappa a): 0.840
binding energy: 161.4 meV
alpha: 3.611e-36 C m^2/V
alpha: 225.4 meV/(MV/cm)^2
alpha screened / alpha ideal: 26.04
Stark shift, F^2 term: -1.127 meV
Stark shift, F^4 term: -0.0363 meV
alpha screened / alpha ideal for smaller rho:
  rho = 0.001: 1.021
  rho = 0.010: 1.201
  rho = 0.100: 2.939
NEGLECTED EFFECTS, screened exciton
alpha at kappa 4.0: 193.9 meV/(MV/cm)^2
alpha at kappa 5.0: 260.9 meV/(MV/cm)^2
barrier action, triangle: 19.8
barrier action, with attraction: 9.3
binding*exp(-action), far above the true width: 1e-02 meV
thermal energy at 300 K: 25.9 meV
1s-2p gap: 113.1 meV
1s-2s gap: 124.1 meV
n=2 population relative to 1s: 0.033
verified
```
